Dear colleague,

You can tell the two senses of a polar axis apart by bringing two reflections to the Bragg condition together and comparing the intensity of one of them with that of its Friedel partner. I derive the size and sign of the difference here, and then evaluate it for a model of ferroelectric domains in tetragonal PbTiO₃.

**Premises and conventions**

Plane waves are written $e^{+2\pi i\mathbf k\cdot\mathbf r}$ with time factor $e^{-i\omega t}$, so wave vectors and reciprocal-lattice vectors contain no factor $2\pi$. The results hold under four premises.

1. The foil is a perfect crystal, a single domain through its thickness, between the faces $z=0$ and $z=t$. The beam enters at $z=0$.
2. Scattering is elastic, by a static, real, periodic electrostatic potential $V(\mathbf r)$, without absorption. An electron of charge $-e$ and vacuum kinetic energy $E$ obeys
$$\nabla^2\Psi+4\pi^2\left[k_0^2+U(\mathbf r)\right]\Psi=0,\qquad U=\frac{meV}{2\pi^2\hbar^2},\tag{1}$$
with $m=m_e+E/c^2$ and $k_0=\sqrt{E(E+2m_ec^2)}/(2\pi\hbar c)$.
3. Three beams are kept, $\mathbf 0$, $\mathbf g$ and $\mathbf h$, where $\mathbf g$ and $\mathbf h$ are non-collinear reciprocal-lattice vectors parallel to the faces.
4. The beam amplitudes vary slowly with depth: their second derivatives are dropped, as are waves reflected at the faces.

With $\Omega$ the cell volume, the Fourier coefficients are defined by

$$U(\mathbf r)=\sum_{\mathbf G}U_{\mathbf G}\,e^{2\pi i\mathbf G\cdot\mathbf r},\qquad U_{\mathbf G}=\frac1\Omega\int_{\rm cell}U\,e^{-2\pi i\mathbf G\cdot\mathbf r}\,d^3r=|U_{\mathbf G}|\,e^{i\phi_{\mathbf G}}.$$

Because $U$ is real, $U_{-\mathbf G}=U_{\mathbf G}^*$.

**The scattering matrix**

Let $\mathbf K$ be the incident wave vector inside the crystal, with $K^2=k_0^2+U_{\mathbf 0}$. Its component $\mathbf K_\parallel$ along the faces keeps its vacuum value, and its normal component is $K_z>0$. Insert

$$\Psi=\sum_{\mathbf G=\mathbf 0,\mathbf g,\mathbf h}\psi_{\mathbf G}(z)\,e^{2\pi i(\mathbf K+\mathbf G)\cdot\mathbf r}$$

into (1). Since $G_z=0$, the Laplacian turns each amplitude into $\psi_{\mathbf G}''+4\pi iK_z\psi_{\mathbf G}'-4\pi^2|\mathbf K+\mathbf G|^2\psi_{\mathbf G}$. The product $U\Psi$ feeds beam $\mathbf G$ from beam $\mathbf G'$ through $U_{\mathbf G-\mathbf G'}$. Dropping $\psi_{\mathbf G}''$ and collecting the coefficient of each exponential gives

$$\frac{d\psi_{\mathbf G}}{dz}=\frac{i\pi}{K_z}\Big[\big(K^2-|\mathbf K+\mathbf G|^2\big)\psi_{\mathbf G}+\sum_{\mathbf G'\ne\mathbf G}U_{\mathbf G-\mathbf G'}\psi_{\mathbf G'}\Big].\tag{2}$$

Now tilt the beam until both reflections satisfy the Bragg condition $|\mathbf K+\mathbf G|=K$, that is,

$$2\mathbf K_\parallel\cdot\mathbf g=-g^2,\qquad 2\mathbf K_\parallel\cdot\mathbf h=-h^2.\tag{3}$$

These two linear equations have one solution. It places $-\mathbf K_\parallel$ at equal distances from $\mathbf 0$, $\mathbf g$ and $\mathbf h$, so $K_\parallel$ is the circumradius of their triangle, $gh\,|\mathbf g-\mathbf h|/(2|\mathbf g\times\mathbf h|)$.

The diagonal terms of (2) then vanish. What remains is a linear system with constant coefficients, solved by $\psi(t)=S\,\psi(0)$ with

$$S=e^{iaA},\qquad a=\frac{\pi t}{K_z},\qquad A=\begin{pmatrix}0&U_{\mathbf g}^*&U_{\mathbf h}^*\\ U_{\mathbf g}&0&U_{\mathbf g-\mathbf h}\\ U_{\mathbf h}&U_{\mathbf g-\mathbf h}^*&0\end{pmatrix},\tag{4}$$

in the order $\mathbf 0,\mathbf g,\mathbf h$. At the entrance face $\psi(0)=(1,0,0)^T$, so the exit amplitudes form the first column of $S$. The three beams share the same $K_z$, hence $I_{\mathbf G}=|S_{\mathbf G\mathbf 0}|^2$ is the fraction of the incident flux in beam $\mathbf G$. Since $A$ is Hermitian, $S$ is unitary and the three fractions add up to one.

**Expansion to second order**

In $S=1+iaA-\tfrac12a^2A^2+O(a^3)$ we need $A_{\mathbf g\mathbf 0}=U_{\mathbf g}$ and $(A^2)_{\mathbf g\mathbf 0}=U_{\mathbf g-\mathbf h}U_{\mathbf h}$. Therefore

$$\psi_{\mathbf g}(t)=iaU_{\mathbf g}-\tfrac12a^2\,U_{\mathbf g-\mathbf h}U_{\mathbf h}+O(a^3).$$

The first term is the direct path $\mathbf 0\to\mathbf g$, and the second is the detour $\mathbf 0\to\mathbf h\to\mathbf g$. The amplitude starts at order $a$, so its omitted terms enter the intensity at order $a^4$, as does the square of the detour term. Define

$$P=|U_{\mathbf g}U_{\mathbf h}U_{\mathbf g-\mathbf h}|,\qquad \phi=\phi_{\mathbf h}+\phi_{\mathbf g-\mathbf h}-\phi_{\mathbf g},$$

so that $U_{\mathbf g}^*U_{\mathbf h}U_{\mathbf g-\mathbf h}=Pe^{i\phi}$. The cross term of the two paths is

$$2\,\mathrm{Re}\left[(-iaU_{\mathbf g}^*)\left(-\tfrac12a^2U_{\mathbf g-\mathbf h}U_{\mathbf h}\right)\right]=a^3P\,\mathrm{Re}\left(ie^{i\phi}\right)=-a^3P\sin\phi,$$

and the intensity is

$$\boxed{I_{\mathbf g}=a^2|U_{\mathbf g}|^2-a^3\,|U_{\mathbf g}U_{\mathbf h}U_{\mathbf g-\mathbf h}|\sin\phi+O(a^4).}\tag{5}$$

Moving the origin to $\mathbf r_0$ adds $2\pi\mathbf G\cdot\mathbf r_0$ to each phase $\phi_{\mathbf G}$. It therefore adds $2\pi[\mathbf h+(\mathbf g-\mathbf h)-\mathbf g]\cdot\mathbf r_0=0$ to $\phi$. This combination is the three-beam phase invariant: it belongs to the structure, whatever origin you choose.

**The conjugate setting and polarity**

Reverse $\mathbf K_\parallel$. By (3), $-\mathbf g$ and $-\mathbf h$ are now at the Bragg condition, while $K_z$ and $a$ are unchanged. I call this the conjugate setting, keep the beams $\mathbf 0,-\mathbf g,-\mathbf h$ in it, and write $I_{-\mathbf g}$ for the intensity measured there. Every coefficient in (4) is replaced by its complex conjugate, so $A$ becomes $A^*=A^T$. The moduli stay the same and $\phi$ changes sign:

$$I_{-\mathbf g}=a^2|U_{\mathbf g}|^2+a^3P\sin\phi+O(a^4).\tag{6}$$

Friedel's law, $I_{\mathbf g}=I_{-\mathbf g}$, thus holds at order $a^2$ and fails at order $a^3$ whenever $P\sin\phi\ne0$.

Next invert the crystal and leave the beam alone. The potential $U(-\mathbf r)$ has the coefficients $U_{-\mathbf G}=U_{\mathbf G}^*$, so $A$ again becomes $A^*$. At any thickness, the inverted crystal in the original setting gives the intensity that the original crystal gives in the conjugate setting. The difference $D=I_{\mathbf g}-I_{-\mathbf g}$ consequently has opposite signs for a polar structure and its inverse.

If the crystal has a centre of symmetry, put the origin there. Then $U_{\mathbf G}=U_{-\mathbf G}=U_{\mathbf G}^*$, every coefficient is real, and $P\sin\phi=0$. Moreover $A^*=A$, so $D$ vanishes at every thickness.

**The thickness range in which the sign is kept**

To use the sign of $D$ you need to know how far it persists beyond the expansion. The eigenvalues $\lambda_1,\lambda_2,\lambda_3$ of $A$ are the roots of

$$\det(\lambda-A)=\lambda^3-Q\lambda-2P\cos\phi,\qquad Q=|U_{\mathbf g}|^2+|U_{\mathbf h}|^2+|U_{\mathbf g-\mathbf h}|^2.$$

They are the same in both settings and satisfy $\sum\lambda_j=0$ and $\sum\lambda_j^2=2Q$. Take them distinct; coincident roots follow by continuity. Sylvester's formula gives

$$S=\sum_j e^{ia\lambda_j}\frac{(A-\lambda_k)(A-\lambda_l)}{p_j},\qquad p_j=(\lambda_j-\lambda_k)(\lambda_j-\lambda_l),$$

where $k,l$ are the two indices other than $j$. Since $\lambda_k+\lambda_l=-\lambda_j$, the $(\mathbf g,\mathbf 0)$ element of the numerator is $\lambda_jU_{\mathbf g}+U_{\mathbf g-\mathbf h}U_{\mathbf h}$. Hence

$$\psi_{\mathbf g}=b_1U_{\mathbf g}+b_2U_{\mathbf g-\mathbf h}U_{\mathbf h},\qquad b_1=\sum_j\frac{\lambda_je^{ia\lambda_j}}{p_j},\qquad b_2=\sum_j\frac{e^{ia\lambda_j}}{p_j}.$$

The squared moduli of the two terms are common to both settings, and the cross terms are $2P\,\mathrm{Re}(b_1^*b_2e^{\pm i\phi})$. Subtracting them leaves $D=-4P\sin\phi\;\mathrm{Im}(b_1^*b_2)$.

Introduce the gaps $d_1=\lambda_1-\lambda_2$, $d_2=\lambda_2-\lambda_3$ and $d_3=\lambda_3-\lambda_1$, for which $p_1p_2=d_1^2d_2d_3$ and cyclically. Pairing the terms $(j,k)$ and $(k,j)$ of the double sum gives

$$\mathrm{Im}(b_1^*b_2)=-\sum_{j<k}\frac{(\lambda_j-\lambda_k)\sin[a(\lambda_j-\lambda_k)]}{p_jp_k}=-\frac{\sin ad_1+\sin ad_2+\sin ad_3}{d_1d_2d_3}.$$

The gaps add up to zero, so the sum of sines equals $-4\prod_j\sin(ad_j/2)$. To all orders in $a$, therefore,

$$D=-2a^3P\sin\phi\,\prod_{j=1}^3\frac{\sin(ad_j/2)}{ad_j/2}.\tag{7}$$

As $a\to0$ the product tends to one, and (7) reduces to the difference of (5) and (6).

The product stays positive while $ad_{\max}<2\pi$, where $d_{\max}$ is the largest of the $|d_j|$. The other two moduli add up to $d_{\max}$, so their squares add up to at least $d_{\max}^2/2$. With $\sum d_j^2=3\sum\lambda_j^2-(\sum\lambda_j)^2=6Q$, this gives $d_{\max}\le2\sqrt Q$. The condition $a\sqrt Q<\pi$ is thus sufficient, and $D$ has the sign of $-P\sin\phi$ throughout

$$0<t<t_*=\frac{K_z}{\sqrt Q}.\tag{8}$$

Within this range you can fix the polarity without knowing the thickness. Compute $\sin\phi$ for a trial structure, choosing a triplet with $P\sin\phi\neq0$. If the measured $D$ has the opposite sign to $\sin\phi$, the domain has the trial polarity; if it has the same sign, the domain is the inverse.

**Illustration: domains in a model of PbTiO₃**

I take the tetragonal perovskite cell with $a_L$ = 3.904 Å and $c_L$ = 4.152 Å (compiled values for 300 K, listed by Wikipedia), so that $\Omega=a_L^2c_L$. The atomic positions and potentials are assumed, and the results below are those of this three-beam model.

In fractional coordinates, put oxygen at $(\tfrac12,\tfrac12,0)$, $(\tfrac12,0,\tfrac12)$ and $(0,\tfrac12,\tfrac12)$, lead at $(0,0,\delta_{\rm Pb})$, and titanium at $(\tfrac12,\tfrac12,\tfrac12+\delta_{\rm Ti})$. The "up" domain has the assumed cation shifts $\delta_{\rm Pb}$ = 0.1 and $\delta_{\rm Ti}$ = 0.06 along $[001]$. Inversion through the origin restores the oxygen sites and reverses both shifts, so it produces the "down" domain.

Give each atom the screened potential $Ze\,e^{-r/R}/(4\pi\varepsilon_0r)$, with an assumed common radius $R$ = 0.2 Å and atomic numbers $Z$ = 82, 22 and 8 for Pb, Ti and O. With $q=2\pi G$, the angular integration reduces its Fourier transform to

$$\frac{Ze}{\varepsilon_0q}\int_0^\infty e^{-r/R}\sin qr\,dr=\frac{Ze}{\varepsilon_0(q^2+R^{-2})}.$$

Summing over the cell for the reflection $(n_1,n_2,n_3)$, which has $G^2=(n_1^2+n_2^2)/a_L^2+n_3^2/c_L^2$, gives

$$U_{\mathbf G}=\frac{me^2}{2\pi^2\hbar^2\varepsilon_0\Omega}\,\frac{F_{\mathbf G}}{4\pi^2G^2+R^{-2}},$$

$$F_{\mathbf G}=Z_{\rm Pb}e^{-2\pi in_3\delta_{\rm Pb}}+(-1)^{n_1+n_2+n_3}Z_{\rm Ti}e^{-2\pi in_3\delta_{\rm Ti}}+Z_{\rm O}\left[(-1)^{n_1+n_2}+(-1)^{n_1+n_3}+(-1)^{n_2+n_3}\right].$$

Choose $\mathbf g=(1,0,2)$ and $\mathbf h=(2,1,0)$, both perpendicular to the zone axis $[\bar2\,4\,1]$, which is taken as the foil normal. At $E$ = 200 keV the up domain has these coefficients:

| Reflection | Modulus of $U_{\mathbf G}$ (nm⁻²) | $\phi_{\mathbf G}$ (degrees) |
|---|---|---|
| $\mathbf g=(1,0,2)$ | 4.53 | -88.8 |
| $\mathbf h=(2,1,0)$ | 3.62 | 0 |
| $\mathbf g-\mathbf h=(\bar1,\bar1,2)$ | 6.65 | -70.3 |

The invariant is $\phi$ = 18.5°, so $\sin\phi$ = 0.318 is positive. The two settings are separated by a beam tilt of $2\arcsin(K_\parallel/k_0)$ = 16.7 mrad. With $K_z$ = 399 nm⁻¹, the bound (8) is $t_*$ = 45.2 nm. For two thicknesses below this bound, the up domain gives:

| $t$ (nm) | Evaluated from | $I_{\mathbf g}$ | $I_{-\mathbf g}$ | $D$ |
|---|---|---|---|---|
| 5 | expansions (5), (6) | 0.0297 | 0.0340 | -0.0042 |
| 5 | full matrix (4), and (7) | 0.0289 | 0.0330 | -0.0041 |
| 20 | full matrix (4), and (7) | 0.2317 | 0.3950 | -0.1633 |

For the down domain the two intensity columns are exchanged. At 20 nm the asymmetry $|D|/(I_{\mathbf g}+I_{-\mathbf g})$ is 26 per cent. In this model, if you hold $(1,0,2)$ and $(2,1,0)$ at the Bragg condition and form an image with $(1,0,2)$, then at any common thickness below $t_*$ the domains whose cations are shifted along $[001]$ are darker than those whose cations are shifted along $[00\bar1]$.